**Langevin capture of electrons by a charged trap**

The program examines the capture coefficient \(C=Ze\mu/\varepsilon\), where \(Ze\) is the trap charge, \(\mu\) the electron mobility and \(\varepsilon\) the permittivity. It asserts that integrated drift trajectories reproduce the cross-section \(Ze/(\varepsilon F)\) in an applied field \(F\), for \(Z=1\) and \(Z=2\), and for \(Z=1\) with velocity saturation. A finite-volume drift-diffusion solution is compared with the formulas for an absorbing sphere and for a finite binding speed. The same solver gives a rate within 2% of \(C\) for a small sink in the example's field, and a clear field dependence for a large sink. Quadrature confirms the correction for velocity saturation near the trap, and a separate evaluation confirms the Gaussian form. For rough SiO₂ values at 300 K, the output gives \(C=9.28\times10^{-6}\) cm³/s and a Coulomb radius of 14.3 nm. It also lists the sizes of neglected effects; the two velocity-saturation estimates lower the rate by about 3.5% and 5% in their respective limiting cases, but neither gives the larger loss when the applied field, diffusion and saturation act together.

## Check in Python

```python
# Result under test: an electron of mobility mu is captured by a point trap of
# charge +Z e in a medium of permittivity eps with the rate coefficient
#     C = Z e mu / eps      (capture rate per trap = C * electron density).
# r_c = Z e^2/(4 pi eps kT) is the Coulomb radius, F the applied field,
# r_s = sqrt(Z e/(4 pi eps F)) the distance where trap field and F are equal,
# a the radius of an absorbing sphere, s the binding speed at that sphere.
# SI units inside the program; engineering units in the printed output.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve

e, kB, hbar = const.e, const.k, const.hbar


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


# Example inputs: rough values for thermal SiO2, and chosen conditions
T, kappa, mu, F = 300.0, 3.9, 20e-4, 5e6
mass, v_sat = 0.5 * const.m_e, 2e5
film, traps, current = 100e-9, 1e21, 1e-2
barrier, breakdown, phonon = 3.1 * e, 1e9, 0.06 * e
eps = kappa * const.epsilon_0
kT = kB * T

C = e * mu / eps
D = mu * kT / e
r_c = e**2 / (4 * np.pi * eps * kT)
r_s = np.sqrt(e / (4 * np.pi * eps * F))
sigma = e / (eps * F)
f = e * F * r_c / kT


# Test 1: capture cross-section from drift trajectories (lengths nm, fields V/nm)
def trajectory_cross_section(Z, saturation_field=np.inf):
    coulomb = Z * e / (4 * np.pi * eps) * 1e9
    field = F * 1e-9
    scale = np.sqrt(coulomb / field)

    def drift(t, y):
        r3 = np.hypot(y[0], y[1])**3
        v = np.array([-coulomb * y[0] / r3, field - coulomb * y[1] / r3])
        return v / (1 + np.hypot(v[0], v[1]) / saturation_field)

    def caught(t, y):
        return np.hypot(y[0], y[1]) - 0.3 * scale

    def missed(t, y):
        return y[1] - 3 * scale

    caught.terminal = missed.terminal = True
    low, high = 0.5 * scale, 4 * scale
    for _ in range(15):
        b = 0.5 * (low + high)
        path = solve_ivp(drift, (0, 1000 * scale / field), [b, -40 * scale],
                         events=(caught, missed), rtol=1e-7, atol=1e-8)
        assert path.status == 1
        if path.t_events[0].size:
            low = b
        else:
            high = b
    return np.pi * (0.5 * (low + high) * 1e-9)**2


sigma_path = trajectory_cross_section(1)
sigma_path_2 = trajectory_cross_section(2)
sigma_path_sat = trajectory_cross_section(1, v_sat / mu * 1e-9)
# tolerance covers the finite starting distance of the trajectories
assert abs(sigma_path / sigma - 1) < 3e-3
assert abs(sigma_path_2 / (2 * sigma) - 1) < 3e-3
assert abs(sigma_path_sat / sigma - 1) < 3e-3


# Test 2: finite-volume drift-diffusion around an absorbing sphere.
# Lengths in r_c, speeds in D/r_c, applied field in kT/(e r_c).
# Returns the captured rate divided by 4 pi D r_c; density is 1 at radius R.
def bernoulli(x):
    small = np.abs(x) < 1e-8
    safe = np.where(small, 1.0, x)
    return np.where(small, 1 - x / 2, safe / np.expm1(safe))


def solved_rate(a, field, s=None, R=10.0, nr=160, nth=40):
    r = np.geomspace(a, R, nr + 1)
    face = np.sqrt(r[:-1] * r[1:])
    step = np.pi / nth
    edge = np.arange(nth + 1) * step
    theta = edge[:-1] + step / 2
    weight = (np.cos(edge[:-1]) - np.cos(edge[1:])) / 2
    psi = -1 / r[:, None] - field * r[:, None] * np.cos(theta)
    g = (face**2 / np.diff(r))[:, None] * weight
    jump = np.diff(psi, axis=0)
    outward, inward = g * bernoulli(jump), g * bernoulli(-jump)
    if s is not None:
        sink = a**2 * weight * s
        inward[0] *= sink / (outward[0] + sink)
    diagonal = outward[1:] + inward[:-1]
    ring = (face[1:]**2 - face[:-1]**2) / (4 * r[1:-1] * step)
    h = ring[:, None] * np.sin(edge[1:-1])
    turn = np.diff(psi[1:-1], axis=1)
    forward, backward = h * bernoulli(turn), h * bernoulli(-turn)
    diagonal[:, :-1] += forward
    diagonal[:, 1:] += backward
    pad = ((0, 0), (0, 1))
    matrix = diags([diagonal.ravel(),
                    -inward[1:-1].ravel(), -outward[1:-1].ravel(),
                    -np.pad(backward, pad).ravel()[:-1],
                    -np.pad(forward, pad).ravel()[:-1]],
                   [0, nth, -nth, 1, -1], format="csc")
    source = np.zeros((nr - 1, nth))
    source[-1] = inward[-1]
    density = spsolve(matrix, source.ravel()).reshape(nr - 1, nth)
    return float(np.sum(inward[0] * density[0]))


R = 10.0
sphere_solved = solved_rate(1.0, 0.0)
sphere_formula = 1 / (1 - np.exp(-(1 - 1 / R)))
assert abs(sphere_solved / sphere_formula - 1) < 0.01

q_test = np.exp(-(1 / 0.5 - 1 / R))
slow_solved = solved_rate(0.5, 0.0, s=1.0)
slow_formula = 1 / (1 - q_test + q_test / (0.5**2 * 1.0))
assert abs(slow_solved / slow_formula - 1) < 0.01

small_solved = solved_rate(0.15, f)
assert abs(small_solved - 1) < 0.02
large_no_field = solved_rate(3.0, 0.0)
large_field = solved_rate(3.0, f)
assert large_field > 1.2 * large_no_field

# Test 3: velocity saturation in the trap's own field, by quadrature over r
b_sat = np.sqrt(e * mu / (4 * np.pi * eps * v_sat))


def resistance(x):
    trap_field = e / (4 * np.pi * eps * (x * r_c)**2)
    return np.exp(-1 / x) * (1 + mu * trap_field / v_sat) / x**2


integral = quad(resistance, 0.02, 1)[0] + quad(resistance, 1, np.inf)[0]
saturated_ratio = 1 / integral
assert abs(saturated_ratio - 1 / (1 + 2 * (b_sat / r_c)**2)) < 1e-6

# Test 4: the same coefficient evaluated in Gaussian units
charge_esu = e * const.c * 10
mobility_gauss = mu * 1e4 * const.c * 1e-6
C_gauss = 4 * np.pi * charge_esu * mobility_gauss / kappa
assert abs(C_gauss / (C * 1e6) - 1) < 1e-6

# Sizes of neglected effects
v_rms = np.sqrt(3 * kT / mass)
path_length = v_rms * mu * mass / e
inverse_k = hbar / (mass * v_rms)
wavelength = 2 * np.pi * hbar / np.sqrt(2 * np.pi * mass * kT)
a_fast = np.sqrt(e * mu / (4 * np.pi * eps * v_rms))
s_fast = np.sqrt(8 * kT / (np.pi * mass)) / 4
q = np.exp(-r_c / a_fast)
binding_ratio = 1 / (1 - q + q * C / (4 * np.pi * a_fast**2 * s_fast))
order = np.arange(1, 2001)
order = np.concatenate((-order, order))
gap = r_c - order * film
image_ratio = abs(np.sum((-1.0)**order * gap / np.abs(gap)**3)) * r_c**2
density = current / (e * mu * F)
screening = np.sqrt(eps * kT / (e**2 * density))
wkb = 2 * film * np.sqrt(2 * mass * (barrier - e * F * film / 2)) / hbar
lifetime = 1 / (C * traps)
captured = 1 - np.exp(-traps * sigma * film)

print("INPUTS (rough SiO2 values and chosen conditions)")
show("Temperature", T, "K")
show("Relative permittivity", kappa)
show("Electron mobility", mu * 1e4, "cm2/Vs")
show("Applied field", F * 1e-8, "MV/cm")
show("Effective mass", mass / const.m_e, "electron masses")
show("Saturation speed", v_sat * 100, "cm/s")
show("Film thickness", film * 1e9, "nm")
show("Trap density", traps * 1e-6, "cm^-3")
show("Current density", current * 1e-4, "A/cm2")
show("Injection barrier", barrier / e, "eV")
print("MAIN RESULTS")
show("Capture coefficient C", C * 1e6, "cm3/s")
show("C in SI", C, "m3/s")
show("C from Gaussian formula", C_gauss, "cm3/s")
show("Thermal energy kT", kT / e, "eV")
show("Diffusion coefficient", D * 1e4, "cm2/s")
show("Coulomb radius r_c", r_c * 1e9, "nm")
show("Equal-field distance r_s", r_s * 1e9, "nm")
show("Capture cross-section", sigma * 1e4, "cm2")
show("Drift speed", mu * F * 100, "cm/s")
show("Capture time 1/(C N)", lifetime * 1e12, "ps")
show("Fraction captured in film, electrode effects neglected", captured)
print("TESTS")
show("Trajectory/formula cross-section, Z=1", sigma_path / sigma)
show("Trajectory cross-section, Z=2 over Z=1", sigma_path_2 / sigma_path)
show("Same ratio to formula with saturation, Z=1", sigma_path_sat / sigma)
show("Sphere a=r_c, no field: solved rate/C", sphere_solved)
show("Sphere a=r_c, no field: formula rate/C", sphere_formula)
show("Slow binding a=0.5 r_c: solved rate/C", slow_solved)
show("Slow binding a=0.5 r_c: formula rate/C", slow_formula)
show("Applied field in kT/(e r_c)", f)
show("Sink a=0.15 r_c in field: solved rate/C", small_solved)
show("Sink a=3 r_c, no field: solved rate/C", large_no_field)
show("Sink a=3 r_c in field: solved rate/C", large_field)
print("NEGLECTED EFFECTS")
show("Mean free path", path_length * 1e9, "nm")
show("Mobility at which mean free path = r_c", mu * r_c / path_length * 1e4, "cm2/Vs")
show("Thermal wavelength", wavelength * 1e9, "nm")
show("Mean free path times wavenumber", path_length / inverse_k)
show("Saturation near trap, no field: rate/C", saturated_ratio)
show("Saturation in applied field, drift only: rate/C", 1 / (1 + mu * F / v_sat))
show("Radius where drift speed = thermal speed, constant mobility", a_fast * 1e9, "nm")
show("Finite binding speed there, no field: rate/C", binding_ratio)
show("Field of trap-charge images/trap field at r_c, mid-film", image_ratio)
show("Mean trap spacing", traps**(-1 / 3) * 1e9, "nm")
show("Start-up time r_c^2/D", r_c**2 / D * 1e12, "ps")
show("Lattice period for 0.06 eV phonon", 2 * np.pi * hbar / phonon * 1e12, "ps")
show("Free-electron density", density * 1e-6, "cm^-3")
show("Screening length", screening * 1e6, "um")
show("Degeneracy: density x wavelength^3", density * wavelength**3)
show("Tunnelling exponent through film", wkb)
show("Applied field/rough breakdown field", F / breakdown)
show("Coulomb radius at 358 K", r_c * T / 358 * 1e9, "nm")
print("success")
```

Output:

```
INPUTS (rough SiO2 values and chosen conditions)
Temperature: 300 K
Relative permittivity: 3.9
Electron mobility: 20 cm2/Vs
Applied field: 0.05 MV/cm
Effective mass: 0.5 electron masses
Saturation speed: 2e+07 cm/s
Film thickness: 100 nm
Trap density: 1e+15 cm^-3
Current density: 1e-06 A/cm2
Injection barrier: 3.1 eV
MAIN RESULTS
Capture coefficient C: 9.28e-06 cm3/s
C in SI: 9.28e-12 m3/s
C from Gaussian formula: 9.28e-06 cm3/s
Thermal energy kT: 0.02585 eV
Diffusion coefficient: 0.517 cm2/s
Coulomb radius r_c: 14.28 nm
Equal-field distance r_s: 8.593 nm
Capture cross-section: 9.28e-12 cm2
Drift speed: 1e+06 cm/s
Capture time 1/(C N): 107.8 ps
Fraction captured in film, electrode effects neglected: 0.08862
TESTS
Trajectory/formula cross-section, Z=1: 0.9994
Trajectory cross-section, Z=2 over Z=1: 2
Same ratio to formula with saturation, Z=1: 0.9994
Sphere a=r_c, no field: solved rate/C: 1.685
Sphere a=r_c, no field: formula rate/C: 1.685
Slow binding a=0.5 r_c: solved rate/C: 0.6903
Slow binding a=0.5 r_c: formula rate/C: 0.6903
Applied field in kT/(e r_c): 2.762
Sink a=0.15 r_c in field: solved rate/C: 1.007
Sink a=3 r_c, no field: solved rate/C: 4.805
Sink a=3 r_c in field: solved rate/C: 12.18
NEGLECTED EFFECTS
Mean free path: 0.9391 nm
Mobility at which mean free path = r_c: 304.2 cm2/Vs
Thermal wavelength: 6.086 nm
Mean free path times wavenumber: 0.6699
Saturation near trap, no field: rate/C: 0.9651
Saturation in applied field, drift only: rate/C: 0.9524
Radius where drift speed = thermal speed, constant mobility: 2.114 nm
Finite binding speed there, no field: rate/C: 0.9961
Field of trap-charge images/trap field at r_c, mid-film: 0.01098
Mean trap spacing: 100 nm
Start-up time r_c^2/D: 3.945 ps
Lattice period for 0.06 eV phonon: 0.06893 ps
Free-electron density: 6.242e+06 cm^-3
Screening length: 944.8 um
Degeneracy: density x wavelength^3: 1.407e-12
Tunnelling exponent through film: 1223
Applied field/rough breakdown field: 0.005
Coulomb radius at 358 K: 11.97 nm
success
```
